# The undamped zero-dipole pair function and its error on rocksalt: a numerical check

```python
# RESULT UNDER TEST: the undamped zero-dipole (ZD) pair function
#     v(r) = 1/r + r^2/(2 Rc^3) - 3/(2 Rc)  for r < Rc,  0 beyond,
# with site self potential -3 q/(2 Rc), follows from cancelling the charge Q
# and dipole D of a cutoff sphere by surface charge; on rocksalt its Madelung
# constant M has an error bounded by a constant / Rc^2.
# Symbols: Rc cutoff radius, d nearest-neighbour distance, q ion charge (+-1).
# Internal units: d = 1, charge e = 1, Gaussian form (potential = q/r).
# "bare" = truncated 1/r; "charge-neutral" = 1/r - 1/Rc with its self term.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erfc, spherical_jn

pi = np.pi


def pair(r, rc):
    return 1 / r + r**2 / (2 * rc**3) - 3 / (2 * rc)


def ewald(pos, q, length):
    """Tin-foil site potentials and fields in a cubic cell."""
    a = 4.0 / length
    rng = np.arange(-2, 3)
    images = np.array(np.meshgrid(rng, rng, rng)).reshape(3, -1).T * length
    rng = np.arange(-9, 10)
    g = np.array(np.meshgrid(rng, rng, rng)).reshape(3, -1).T * 2 * pi / length
    g = g[np.sum(g**2, axis=1) > 0]
    g2 = np.sum(g**2, axis=1)
    weight = 4 * pi / length**3 * np.exp(-g2 / (4 * a * a)) / g2
    phi = -2 * a / np.sqrt(pi) * q
    field = np.zeros_like(pos)
    for i in range(len(q)):
        for j in range(len(q)):
            vec = pos[i] - pos[j] + images
            r = np.linalg.norm(vec, axis=1)
            vec, r = vec[r > 1e-9], r[r > 1e-9]
            phi[i] += q[j] * np.sum(erfc(a * r) / r)
            radial = (erfc(a * r) / r**2
                      + 2 * a / np.sqrt(pi) * np.exp(-(a * r)**2) / r)
            field[i] += q[j] * np.sum(vec * (radial / r)[:, None], axis=0)
            phase = g @ (pos[i] - pos[j])
            phi[i] += q[j] * np.sum(weight * np.cos(phase))
            field[i] += q[j] * (weight * np.sin(phase)) @ g
    return phi, field


# --- pair function: integral of the pair force, and Fourier transform
rc = 2.5
for r in (0.4, 1.1, 2.2):
    work = quad(lambda s: 1 / s**2 - s / rc**3, r, rc)[0]
    assert abs(work - pair(r, rc)) < 1e-9
for k in (0.7, 3.0, 5.4):
    x = k * rc
    zd_ft = 4 * pi / k * quad(
        lambda s: (1 + s**3 / (2 * rc**3) - 3 * s / (2 * rc)) * np.sin(k * s),
        0, rc)[0]
    cn_ft = 4 * pi / k * quad(lambda s: (1 - s / rc) * np.sin(k * s), 0, rc)[0]
    assert abs(zd_ft - 4 * pi / k**2 * (1 - 3 * spherical_jn(1, x) / x)) < 1e-8
    assert abs(cn_ft - 4 * pi / k**2 * (1 - spherical_jn(0, x))) < 1e-8

# --- reference Madelung constant by two unrelated routes
cell = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)],
                dtype=float)
cell_q = np.where(cell.sum(axis=1) % 2 == 0, 1.0, -1.0)
phi0, field0 = ewald(cell, cell_q, 2.0)
M = -np.mean(cell_q * phi0)
odd = np.arange(1, 30, 2)
mm, nn = np.meshgrid(odd, odd)
M_series = 12 * pi * np.sum(1 / np.cosh(pi / 2 * np.sqrt(mm**2 + nn**2))**2)
assert abs(M - M_series) < 1e-10
assert np.max(np.abs(field0)) < 1e-10

# --- real-space shells of rocksalt about a cation
N = 40
sq = np.arange(-N, N + 1)**2
shell_n = (sq[:, None, None] + sq[None, :, None] + sq[None, None, :]).ravel()
count = np.bincount(shell_n)[:N * N + 1]
n = np.arange(N * N + 1)
charge = np.where(n % 2 == 0, 1, -1) * count
inv_r = np.zeros(len(n))
inv_r[1:] = 1 / np.sqrt(n[1:])
cum_q = np.cumsum(charge)
cum_inv = np.cumsum(charge * inv_r)
cum_r2 = np.cumsum(charge * n)


def madelung(cut):
    """Bare, charge-neutral and ZD Madelung constants."""
    cut = np.asarray(cut, dtype=float)
    i = np.floor(cut**2).astype(int)
    bare = -cum_inv[i]
    neutral = bare + cum_q[i] / cut
    zd = bare - cum_r2[i] / (2 * cut**3) + 3 * cum_q[i] / (2 * cut)
    return bare, neutral, zd


# --- reciprocal lattice: all-odd triples, multiplicities and sum of |hkl|^-4
o2 = np.arange(1, 200, 2)**2
rec = (o2[:, None, None] + o2[None, :, None] + o2[None, None, :]).ravel()
mult = 8 * np.bincount(rec)
rec_n = np.nonzero(mult)[0]
mult = mult[rec_n].astype(float)
odd_all = np.arange(1, 80, 2)


def theta_integrand(s):
    return 2 * s**3 * (2 * np.sum(np.exp(-(s * odd_all)**2)))**3


S4 = (2 * (np.sqrt(pi) / 2)**3 * 0.2
      + quad(theta_integrand, 0.2, 8, limit=200)[0])
tail = S4 - np.sum(mult / rec_n.astype(float)**2)
# continuum estimates of the omitted part lie between these two values
assert 0.0044 < tail < 0.0081
bound = 12 / pi**3 * S4

# exact error series against real-space sums; tolerance = bound on omitted part
for cut in (2.5, 1.2 / 0.28, 7.3):
    x = pi * np.sqrt(rec_n) * cut
    series = np.sum(mult * 4 / (pi * rec_n) * 3 * spherical_jn(1, x) / x)
    direct = float(madelung(cut)[2]) - M
    assert abs(series - direct) < 1.01 * 12 / pi**3 * tail / cut**2

# bound over a dense set of cutoffs
cuts = np.linspace(1.001, 39.9, 40000)
scaled = np.abs(madelung(cuts)[2] - M) * cuts**2
assert np.all(scaled <= bound * np.sqrt(1 + 1 / (3 * pi**2 * cuts**2)))
largest_scaled = scaled.max()

# rms laws in two windows of cutoff
full = rec_n < 199**2
m_f, n_f = mult[full], rec_n[full].astype(float)
rms_zd_law = 12 / pi**3 * np.sqrt(0.5 * np.sum((m_f / n_f**2)**2))
rms_cn_law = 4 / pi**2 * np.sqrt(0.5 * np.sum((m_f / n_f**1.5)**2))
windows = []
for lo, hi in ((8, 20), (20, 39.9)):
    c = np.linspace(lo, hi, 20001)
    b, w, z = madelung(c)
    row = (np.sqrt(np.mean((b - M)**2)),
           np.sqrt(np.mean(((w - M) * c)**2)),
           np.sqrt(np.mean(((z - M) * c**2)**2)))
    # finite windows leave small cross terms between different wave vectors
    assert abs(row[1] / rms_cn_law - 1) < 0.10
    assert abs(row[2] / rms_zd_law - 1) < 0.10
    windows.append((lo, hi) + row)
assert windows[1][2] > 0.8 * windows[0][2]      # bare sum does not settle

# --- distorted rocksalt: cation sublattice shifted by u, seen from a cation
u = np.array([0.08, 0.05, 0.03])
shifted = cell + np.where(cell_q[:, None] > 0, u, 0.0)
field_all = ewald(shifted, cell_q, 2.0)[1]
E_ref = field_all[0]
E_ref_size = np.linalg.norm(E_ref)
rng = np.arange(-32, 33)
pts = np.array(np.meshgrid(rng, rng, rng)).reshape(3, -1).T.astype(float)
pq = np.where(pts.sum(axis=1) % 2 == 0, 1.0, -1.0)
pts = pts - np.where(pq[:, None] < 0, u, 0.0)
rad = np.linalg.norm(pts, axis=1)
order = np.argsort(rad)
pts, pq, rad = pts[order][1:], pq[order][1:], rad[order][1:]
cum_field = np.cumsum(-pq[:, None] * pts / rad[:, None]**3, axis=0)
cum_dip = np.cumsum(pq[:, None] * pts, axis=0)


def fields(cut):
    cut = np.atleast_1d(np.asarray(cut, dtype=float))
    i = np.searchsorted(rad, cut) - 1
    return cum_field[i], cum_field[i] + cum_dip[i] / cut[:, None]**3


c = np.linspace(10, 30, 4001)
bare_f, zd_f = fields(c)
rms_bare_f = np.sqrt(np.mean(np.sum((bare_f - E_ref)**2, axis=1)))
rms_zd_f = np.sqrt(np.mean(np.sum((zd_f - E_ref)**2, axis=1)))
assert rms_zd_f < 0.1 * rms_bare_f
assert rms_zd_f < 0.05 * E_ref_size

# surface charge by quadrature against the gradient of the pair sum
rc = 5.3
inside = rad < rc
Q = 1 + pq[inside].sum()
D = pq[inside] @ pts[inside]
ct, wt = np.polynomial.legendre.leggauss(12)
az = 2 * pi * np.arange(24) / 24
CT, AZ = np.meshgrid(ct, az, indexing="ij")
ST = np.sqrt(1 - CT**2)
normal = np.stack([ST * np.cos(AZ), ST * np.sin(AZ), CT], axis=-1).reshape(-1, 3)
area = (np.repeat(wt, 24) * 2 * pi / 24) * rc**2
dq = -(Q + 3 * normal @ D / rc) / (4 * pi * rc**2) * area
assert abs(dq.sum() + Q) < 1e-9
assert np.allclose(dq @ (normal * rc), -D, atol=1e-9)
surface_field = -(dq @ normal) / rc**2
total_field = cum_field[inside.sum() - 1] + surface_field
near, near_q = pts[rad < 7], pq[rad < 7]


def site_potential(x):
    r = np.linalg.norm(near - x, axis=1)
    keep = r < rc
    return np.sum(near_q[keep] * pair(r[keep], rc))


h = 1e-5
gradient = np.array([(site_potential(h * e) - site_potential(-h * e)) / (2 * h)
                     for e in np.eye(3)])
assert np.allclose(-gradient, total_field, atol=1e-6)

# --- worked example, rough rock-salt regime
d_nm = 0.28
unit_eV = sc.e / (4 * pi * sc.epsilon_0 * d_nm * 1e-9)
unit_field = unit_eV / d_nm                      # V/nm
print(f"Nearest distance d (rough, NaCl regime) = {d_nm:.2f} nm")
print(f"Coulomb unit e^2/(4 pi eps0 d) = {unit_eV:.4f} eV")
print(f"Madelung constant M, Ewald = {M:.9f}")
print(f"Madelung constant M, hyperbolic series = {M_series:.9f}")
print(f"Reference Coulomb energy = {-M * unit_eV:.4f} eV per ion pair")
cut = 0.70 / d_nm
i = int(cut**2)
print(f"Hand example: Rc = 0.70 nm, Rc/d = {cut:.4f}")
for s in range(1, i + 1):
    print(f"  shell r^2/d^2 = {s}: {count[s]} ions, total charge {charge[s]:+d} e")
print(f"  net charge Q with centre = {cum_q[i]:+d} e")
print(f"  sum q/r without centre = {cum_inv[i]:.5f} e/d")
print(f"  sum q r^2 = {cum_r2[i]:+d} e d^2")
print(f"  r^2 term in potential = {cum_r2[i] / (2 * cut**3):.5f} e/d")
print(f"  constant term with self part = {-1.5 * cum_q[i] / cut:.5f} e/d")
print(f"  self part alone = {-1.5 / cut:.5f} e/d")
print("Cutoff table: M bare, M charge-neutral, M ZD, ZD energy error")
for rc_nm in (0.7, 0.9, 1.2, 1.5, 2.0):
    b, w, z = (float(t) for t in madelung(rc_nm / d_nm))
    print(f"  Rc {rc_nm:.1f} nm: {b:.5f}, {w:.5f}, {z:.5f}, "
          f"{-(z - M) * unit_eV:+.4f} eV/pair")
print(f"Sum of (h^2+k^2+l^2)^-2 over odd hkl = {S4:.5f}")
print(f"Leading bound on |M_ZD - M| (Rc/d)^2 = {bound:.4f}")
print(f"Largest value found, Rc/d from 1 to 39.9 = {largest_scaled:.4f}")
bound_12 = bound * np.sqrt(1 + 1 / (3 * pi**2 * (1.2 / d_nm)**2))
print(f"Energy error bound at 1.2 nm = "
      f"{bound_12 * (d_nm / 1.2)**2 * unit_eV:.4f} eV/pair")
print(f"Predicted rms: ZD error*(Rc/d)^2 = {rms_zd_law:.4f}")
print(f"Predicted rms: charge-neutral error*(Rc/d) = {rms_cn_law:.4f}")
for lo, hi, b, w, z in windows:
    print(f"  Rc/d {lo}-{hi}: bare rms {b:.3f}, neutral*(Rc/d) {w:.4f}, "
          f"ZD*(Rc/d)^2 {z:.4f}")
print(f"Cation shift u/d = {u[0]:.2f}, {u[1]:.2f}, {u[2]:.2f}; "
      f"length {np.linalg.norm(u) * d_nm:.4f} nm")
print(f"Ewald field at shifted cation = {E_ref_size * unit_field:.4f} V/nm")
bf, zf = fields(1.2 / d_nm)
print(f"Bare field error at 1.2 nm = "
      f"{np.linalg.norm(bf[0] - E_ref) * unit_field:.4f} V/nm")
print(f"ZD field error at 1.2 nm = "
      f"{np.linalg.norm(zf[0] - E_ref) * unit_field:.4f} V/nm")
print(f"Bare field rms error, Rc/d 10-30 = {rms_bare_f * unit_field:.4f} V/nm")
print(f"ZD field rms error, Rc/d 10-30 = {rms_zd_f * unit_field:.5f} V/nm")
born, alpha, energy, temp = 8, 0.003, 10.0, 300.0
print(f"Rough inputs: Born exponent {born}, anion polarizability {alpha} nm^3,")
print(f"  London energy {energy:.0f} eV, temperature {temp:.0f} K")
print(f"Neglected Born repulsion = {M * unit_eV / born:.3f} eV/pair")
london = 6 * 0.75 * alpha**2 * energy / (np.sqrt(2) * d_nm)**6
print(f"Neglected anion-anion dispersion = {-london:.3f} eV/pair")
print(f"Neglected thermal potential energy = {3 * sc.k * temp / sc.e:.3f} eV/pair")
anion_field = np.linalg.norm(field_all[cell_q < 0][0])
polar = 0.5 * alpha / d_nm**3 * anion_field**2 * unit_eV
print(f"Anion polarization by bare-ion field only, shifted lattice = {-polar:.4f} eV/pair")
print("PASS")
```

It prints:

```
Nearest distance d (rough, NaCl regime) = 0.28 nm
Coulomb unit e^2/(4 pi eps0 d) = 5.1427 eV
Madelung constant M, Ewald = 1.747564595
Madelung constant M, hyperbolic series = 1.747564595
Reference Coulomb energy = -8.9873 eV per ion pair
Hand example: Rc = 0.70 nm, Rc/d = 2.5000
  shell r^2/d^2 = 1: 6 ions, total charge -6 e
  shell r^2/d^2 = 2: 12 ions, total charge +12 e
  shell r^2/d^2 = 3: 8 ions, total charge -8 e
  shell r^2/d^2 = 4: 6 ions, total charge +6 e
  shell r^2/d^2 = 5: 24 ions, total charge -24 e
  shell r^2/d^2 = 6: 24 ions, total charge +24 e
  net charge Q with centre = +5 e
  sum q/r without centre = -0.06869 e/d
  sum q r^2 = +42 e d^2
  r^2 term in potential = 1.34400 e/d
  constant term with self part = -3.00000 e/d
  self part alone = -0.60000 e/d
Cutoff table: M bare, M charge-neutral, M ZD, ZD energy error
  Rc 0.7 nm: 0.06869, 2.06869, 1.72469, +0.1176 eV/pair
  Rc 0.9 nm: -1.76342, 1.65880, 1.74384, +0.0192 eV/pair
  Rc 1.2 nm: -1.35226, 1.68108, 1.74952, -0.0101 eV/pair
  Rc 1.5 nm: -2.71614, 1.57719, 1.75306, -0.0283 eV/pair
  Rc 2.0 nm: 4.16262, 1.78262, 1.74510, +0.0127 eV/pair
Sum of (h^2+k^2+l^2)^-2 over odd hkl = 1.48214
Leading bound on |M_ZD - M| (Rc/d)^2 = 0.5736
Largest value found, Rc/d from 1 to 39.9 = 0.4619
Energy error bound at 1.2 nm = 0.1608 eV/pair
Predicted rms: ZD error*(Rc/d)^2 = 0.2506
Predicted rms: charge-neutral error*(Rc/d) = 0.5065
  Rc/d 8-20: bare rms 5.907, neutral*(Rc/d) 0.5034, ZD*(Rc/d)^2 0.2491
  Rc/d 20-39.9: bare rms 6.480, neutral*(Rc/d) 0.5048, ZD*(Rc/d)^2 0.2513
Cation shift u/d = 0.08, 0.05, 0.03; length 0.0277 nm
Ewald field at shifted cation = 3.7508 V/nm
Bare field error at 1.2 nm = 1.1553 V/nm
ZD field error at 1.2 nm = 0.0101 V/nm
Bare field rms error, Rc/d 10-30 = 1.0379 V/nm
ZD field rms error, Rc/d 10-30 = 0.01546 V/nm
Rough inputs: Born exponent 8, anion polarizability 0.003 nm^3,
  London energy 10 eV, temperature 300 K
Neglected Born repulsion = 1.123 eV/pair
Neglected anion-anion dispersion = -0.105 eV/pair
Neglected thermal potential energy = 0.078 eV/pair
Anion polarization by bare-ion field only, shifted lattice = -0.0147 eV/pair
PASS
```
